# Cropping Synthetic Power-Law Noise to Restore Low-Frequency Leakage

A simulation of low-frequency noise needs a decision before the first random number is drawn: how long should the inverse Fourier transform be? Transforming just the \(N\) samples required is cheapest, but the record is then one period of a periodic signal. Its end joins its beginning, and its spectrum lacks the leakage that a measured record of the same length has. The cure is to synthesize \(KN\) samples and keep \(N\). The choice of \(K\) depends strongly on the spectral exponent: for a 1% error in the lowest bin, \(K=4\) is enough for \(1/f\) noise, while \(1/f^{2.5}\) noise needs several thousand.

## Conventions and scheme

The target is a one-sided density \(S(f)=Af^{-\beta}\), \(0<\beta<3\), continuing far below \(1/T\). The record has \(N\) samples (\(N\) even) at spacing \(\Delta t\), and \(T=N\Delta t\). An ideal filter is assumed to remove everything above the Nyquist frequency \(1/(2\Delta t)\). The long ring has \(M=KN\) points and lines at \(f_k=k\Delta f\), with \(\Delta f=1/(KT)\). With independent standard normal numbers \(a_k,b_k\),

\[
x_n=\sum_{k=1}^{M/2-1}\sigma_k\left(a_k\cos\frac{2\pi kn}{M}+b_k\sin\frac{2\pi kn}{M}\right)+\sigma_{M/2}\,a_{M/2}(-1)^n .
\]

Here \(\sigma_k^2=S(f_k)\Delta f\), the power in one frequency cell. Half of the Nyquist cell lies outside the band, so \(\sigma_{M/2}^2=S\Delta f/2\). The zero line is omitted: \(S(0)\) is infinite, and a constant does not affect the bins studied here.

For an inverse real transform that includes the factor \(1/M\), each interior coefficient \(Z_k\) contributes \((2/M)\,\mathrm{Re}(Z_ke^{2\pi ikn/M})\). Since \(a\cos\varphi+b\sin\varphi=\mathrm{Re}[(a-ib)e^{i\varphi}]\), we need \(Z_k=(M/2)\sigma_k(a_k-ib_k)\). The Nyquist coefficient has no partner and enters as \(Z_{M/2}/M\), which removes the factor \(1/2\).

```
input: N (even), K, dt, S(f)
M = K*N;  df = 1/(M*dt)
Z[0] = 0
for k = 1 .. M/2-1:
    a, b = two standard normals
    Z[k] = (M/2)*sqrt(S(k*df)*df)*(a - i*b)
a = one standard normal
Z[M/2] = M*sqrt(S(M/2*df)*df/2)*a
x = inverse_real_fft(Z, length M)   # includes 1/M
return x[0 .. N-1]
```

Every sample is a linear combination of Gaussian numbers, so any crop is jointly Gaussian. The covariance on the ring is \(\sum_k\sigma_k^2\cos(2\pi km/M)\). It depends on the lag \(m\) alone, so the position of the crop does not matter.

## What the periodogram sees

Let \(X_j=\sum_{n=0}^{N-1}x_ne^{-2\pi ijn/N}\) and \(P_j=(2\Delta t/N)|X_j|^2\), for \(1\le j<N/2\), with no taper. Write \(u=fT=k/K\), so that \(2\pi kn/M=2\pi un/N\). The geometric sum

\[
D(v)=\sum_{n=0}^{N-1}e^{2\pi ivn/N},\qquad |D(v)|^2=\frac{\sin^2\pi v}{\sin^2(\pi v/N)}
\]

gives, for one interior line,

\[
X_j=\frac{\sigma_k}{2}\left[(a_k-ib_k)D(u-j)+(a_k+ib_k)D(-u-j)\right].
\]

In the mean square, \(E|a_k-ib_k|^2=2\). The cross term contains \(E(a_k-ib_k)^2=1-1=0\). Each line therefore contributes \(\tfrac12\sigma_k^2[|D(u-j)|^2+|D(u+j)|^2]\). At Nyquist the two responses are equal, and the general expression holds with a weight \(w=1/2\) on \(S\Delta f\); elsewhere \(w=1\).

Now multiply by \(2\Delta t/N\), use \(\Delta t\,\Delta f=1/(KN)\), and divide by \(S(f_j)=AT^\beta j^{-\beta}\). Because \(j\) is an integer, \(\sin^2\pi(u\pm j)=\sin^2\pi u\), and the ratio \(R_j(K)=E P_j/S(f_j)\) is

\[
R_j(K)=\frac1{KN^2}\sum_{k=1}^{M/2}w_k\left(\frac ju\right)^\beta\sin^2(\pi u)\left[\frac1{\sin^2\frac{\pi(u-j)}N}+\frac1{\sin^2\frac{\pi(u+j)}N}\right].
\]

At \(u=j\) the first term takes its limit \(N^2\).

For \(K=1\) every \(u\) is an integer. All terms vanish except \(k=j\), and \(R_j(1)=1\). The periodic record reproduces the target at every bin, but a finite observation of a long process would not. In this case \(P_j=S(f_j)(a_j^2+b_j^2)/2\), so a single estimate has a relative standard deviation of one. Fixing the amplitudes and drawing random phases alone would set \(a_j^2+b_j^2=2\) and remove that scatter, so for the periodic record it is not a substitute for Gaussian amplitudes. In a crop of a longer ring several lines feed each bin, and most of the scatter returns.

## The long-ring limit and its rate

As \(K\) grows, the sum becomes an integral over \(u\) from 0 to \(N/2\). Near \(u=0\), \(\sin^2\pi u\approx\pi^2u^2\) and the integrand is

\[
g(u)\approx C_ju^{2-\beta},\qquad C_j=\frac{2j^\beta(\pi/N)^2}{\sin^2(\pi j/N)} .
\]

It is integrable for \(\beta<3\). For low bins, \(j\ll N\), \(C_j\approx2j^{\beta-2}\).

The slowest error of the sum comes from this endpoint. Put \(s=2-\beta\) and compare \(g\) with \(C_ju^se^{-u}\), which has the same leading behaviour. With \(\varepsilon=1/K\), the error of the comparison sum is

\[
C_jK^{-s-1}\left[\sum_{k\ge1}k^se^{-\varepsilon k}-\frac{\Gamma(s+1)}{\varepsilon^{s+1}}\right]\longrightarrow C_jK^{-s-1}\zeta(-s).
\]

The subtracted term is the integral of \(t^se^{-\varepsilon t}\), and the remaining constant is the analytically continued zeta function. To see this, write \(e^{-\varepsilon k}\) as the inverse Mellin integral of \(\Gamma(p)(\varepsilon k)^{-p}\) and sum over \(k\), which gives

\[
\sum_{k\ge1}k^se^{-\varepsilon k}=\frac1{2\pi i}\int_{c-i\infty}^{c+i\infty}\Gamma(p)\,\zeta(p-s)\,\varepsilon^{-p}\,dp,\qquad c>s+1 .
\]

Move the contour to the left. The pole of \(\zeta\) at \(p=s+1\) gives the subtracted term, the pole of \(\Gamma\) at \(p=0\) gives \(\zeta(-s)\), and the rest vanishes with \(\varepsilon\). Two cases can be checked by elementary sums. For \(s=0\), \(1/(e^\varepsilon-1)=1/\varepsilon-1/2+\dots\), and \(\zeta(0)=-1/2\). For \(s=1\), \(e^{-\varepsilon}/(1-e^{-\varepsilon})^2=1/\varepsilon^2-1/12+\dots\), and \(\zeta(-1)=-1/12\).

What is left of \(g\) after the subtraction starts at a higher power of \(u\) and gives a smaller error. At the Nyquist end, \(\sin^2\pi u\) has a double zero because \(N\) is even, so the value and slope of \(g\) vanish there and the leading endpoint corrections are absent. Hence

\[
R_j(\infty)-R_j(K)\approx-\zeta(\beta-2)\,C_j\,K^{\beta-3}.
\]

For \(0<\beta<3\) the argument of \(\zeta\) lies between \(-2\) and 1, where \(\zeta\) is negative. The deficit is therefore positive: at large \(K\) a cropped ring still lies below the unlimited process. In a test at \(K=16\), for bins 1 and 3 and \(\beta=0.5,1,1.5,2,2.5\), this law agreed with the computed deficit to within 1% of the deficit. For \(\beta=1\) and low bins it reads \(1/(6jK^2)\).

The values for bin 1 at \(N=1024\) are:

| \(\beta\) | \(K=1\) | \(K=4\) | \(K=16\) | unlimited | \(K\) for 1% |
|---|---|---|---|---|---|
| 1.0 | 1.000 | 1.139 | 1.149 | 1.150 | 4 |
| 1.5 | 1.000 | 1.357 | 1.402 | 1.409 | 10 |
| 2.0 | 1.000 | 1.750 | 1.938 | 2.000 | 51 |
| 2.5 | 1.000 | 2.457 | 3.186 | 3.916 | 5562 |

The last column solves the rate law for a deficit of 1% of the unlimited value and rounds up:

\[
K\approx\left[\frac{-\zeta(\beta-2)C_1}{0.01\,R_1(\infty)}\right]^{1/(3-\beta)} .
\]

The exponent \(1/(3-\beta)\) explains the steep rise in cost. For \(\beta=2\) the formula gives a value only just above 50 at this \(N\), which rounds up to 51; in practice \(K=50\) serves equally well.

At \(\beta=3\) the limit is lost. The low-frequency part of the sum is \(C_j\sum1/k\), which grows by \(C_j\ln2\) per doubling of \(K\). For bin 1 this is \(2\ln2=1.386\); the computed growth from \(K=32\) to 64 is 1.3863. For \(\beta\ge3\) the result depends on where the physical spectrum flattens, and that corner must be part of the model.

## A closed result for \(\beta=2\)

For low bins, \(N\to\infty\) at fixed \(j\), and the summand becomes

\[
g(u)=\frac{j^2\sin^2\pi u}{\pi^2u^2}\left[\frac1{(u-j)^2}+\frac1{(u+j)^2}\right].
\]

This function is even and has no poles, since the zeros of the sine cancel them. Its Fourier transform \(\hat g(t)=\int g(u)e^{-2\pi iut}du\) vanishes for \(|t|\ge1\). To see this for \(t\ge1\), write \(\sin^2\pi u=\tfrac12-\tfrac14(e^{2\pi iu}+e^{-2\pi iu})\). After multiplication by \(e^{-2\pi iut}\), all three exponentials are bounded in the lower half-plane. The rational factor decays as \(u^{-4}\), so the contour can be closed there around no poles. Evenness covers \(t\le-1\).

Poisson summation then gives, for every integer \(K\ge1\),

\[
\frac1K\sum_{k=-\infty}^{\infty}g(k/K)=\sum_m\hat g(mK)=\hat g(0)=2R(\infty).
\]

The left side is \(g(0)/K+2R(K)\), and \(g(0)=2\). Therefore \(R(K)=R(\infty)-1/K\). Since \(R(1)=1\), it follows that \(R(\infty)=2\) and

\[
R(K)=2-\frac1K .
\]

The periodogram of an unlimited \(1/f^2\) process is twice its density at every low bin. Its slope is unchanged, so a fit of the slope alone cannot reveal the error in level.

## The jump at the ends

For \(\beta=2\), the extra power can be traced to the mismatch \(J=x_N-x_0\). Let \(y_n=x_{n+1}-x_n\), let \(Y_j\) be its transform, and put \(\theta=2\pi j/N\). Shifting the index and using \(e^{-i\theta N}=1\),

\[
\sum_{n=0}^{N-1}x_{n+1}e^{-i\theta n}=e^{i\theta}(X_j+J),
\qquad
X_j=\frac{Y_j-e^{i\theta}J}{e^{i\theta}-1}.
\]

A ring with \(K=1\) has \(x_N=x_0\), so \(J=0\). For a random walk with independent steps of variance \(s^2\), \(E|Y_j|^2=Ns^2\) and \(EJ^2=Ns^2\). The cross term is \(s^2\sum_ne^{-i\theta n}=0\). The jump supplies half of the power, which is the factor of two again.

One might try to repair measured data by subtracting the line \(nJ/N\). This shifts every \(y_n\) by a constant, leaves \(Y_j\) unchanged, and removes \(J\). For \(\beta=2\) and \(K=16\) it brings the first-bin ratio to 0.9998. For \(\beta=1\) it makes matters worse, raising the ratio from 1.149 to 1.533. The increments of \(1/f\) noise have a density rising as \(f\), and their high frequencies leak downward. For \(j\ll u\ll N\) the integrand of the matched ratio is \(2\sin^2(\pi u)/(\pi^2ju)\), with local average \(1/(\pi^2ju)\), so this contribution grows logarithmically with \(N\).

For \(2<\beta<3\) the jump dominates the higher of the low bins. Its power falls as \(j^{-2}\), more slowly than the target \(j^{-\beta}\). At \(\beta=2.5\) the unlimited ratio rises from 3.9 in bin 1 to 9.5 in bin 10, and a fit over bins 10 to 40 gives an exponent of 2.04 instead of 2.5. An untapered periodogram is then the wrong tool for finding \(\beta\) from a measured record or from a crop of a long ring. The periodic record, \(K=1\), has no jump and keeps the target slope.

## A transistor at the input of an amplifier

Take a silicon n-channel transistor with \(W=1000\) µm, \(L=1\) µm and a 7 nm SiO\(_2\) gate oxide at 300 K. To set a plausible noise level, we use the simplest trap model: electrons tunnel elastically into oxide traps of uniform density \(N_t=10^{17}\) cm\(^{-3}\) eV\(^{-1}\). In real oxides capture is also thermally activated, so depth alone does not fix the time constants, and the measured exponent can differ from 1. A trap with occupation probability \(p\) contributes the number spectrum \(4\tau p(1-p)/(1+\omega^2\tau^2)\), where \(\omega=2\pi f\). Since \(p(1-p)=-k_BT_L\,dp/dE\), integration over energy gives \(k_BT_L\), with \(T_L\) the temperature.

Tunnelling to depth \(z\) gives \(\tau=\tau_0e^{z/\lambda}\), where \(\lambda=\hbar/(2\sqrt{2m\phi})\). A barrier \(\phi=3.1\) eV and a mass \(m=0.42m_0\) give \(\lambda=0.0855\) nm. With \(dz=\lambda\,d\tau/\tau\), and a wide range of \(\tau\), the depth integral is

\[
4\lambda\int_0^\infty\frac{d\tau}{1+\omega^2\tau^2}=\frac{4\lambda}{\omega}\frac\pi2=\frac\lambda f .
\]

An electron trapped at the silicon interface shifts the gate voltage by \(q/(WLC_{ox})\). Using this value for every trap gives

\[
S(f)=\frac{q^2k_BT_L\lambda N_t}{WLC_{ox}^2f}.
\]

With \(C_{ox}=0.493\) µF/cm\(^2\), the density at 1 Hz is 0.2332 µV\(^2\)/Hz. This overstates the trap contribution, because a trap at depth \(z\) shifts the gate voltage by only \(1-z/t_{ox}\) times the interface value, where \(t_{ox}\) is the oxide thickness. For \(\tau_0=10^{-10}\) s, the traps active between 0.1 and 51 Hz lie about 1.5 to 2 nm deep. Including their depth would lower the density by a factor of 1.6 to 2 and the exponent to about 0.97. The simple \(1/f\) form is kept here as a common target for comparing records.

A record of 10 s with 1024 samples has its first bin at 0.1 Hz, where the target is \(0.2332/0.1=2.332\) µV\(^2\)/Hz. An unlimited process would show \(1.1498\times2.332\approx2.68\) µV\(^2\)/Hz. The periodic record is low by \((2.682-2.332)/2.682=13\%\) of that value; \(K=4\) gives 2.658 µV\(^2\)/Hz, low by 0.9%.

The voltage change from start to end shows the difference more directly. Its mean square is

\[
EJ^2=2\int_0^{1/(2\Delta t)}S(f)(1-\cos2\pi fT)\,df
\approx2(0.2332\ \mu\mathrm V^2)(\gamma+\ln\pi N),
\]

where \(\gamma=0.577\) is Euler's constant and a negligible cosine integral has been dropped. Since \(\ln(1024\pi)=8.076\), the rms change is 2.01 µV. The periodic record gives zero, and \(K=2\) already gives 1.96 µV.

Averages over 8000 generated records gave first-bin ratios of \(1.014\pm0.011\) for \(K=1\) and \(1.127\pm0.013\) for \(K=4\), against expected values of 1 and 1.139. In a few records the bias is hidden: with a relative scatter near one, about \((1/0.15)^2\approx44\) independent records are needed before the standard error falls to the size of the 15% leakage.

These parameters are rough typical values for a large, low-noise device, and the extra digits above serve only to compare records with the same target. The gate area is far above that of a logic transistor. Counted over an energy window \(k_BT_L\), there are about 500 active traps per frequency decade; traps with occupation between 0.1 and 0.9 span \(2k_BT_L\ln9\) and are about 4.4 times as many. Either count supports a Gaussian description. An area a thousand times smaller would leave only a handful of switching traps in the whole band of the record. The noise would then be a sum of a few telegraph signals, its level would vary from device to device, and a Gaussian generator could no longer be assumed adequate. Correlated mobility fluctuations could multiply the level by about 1.4, but a frequency-independent factor cancels from \(R_j\).

Stationarity is easily broken in a measurement. A linear drift \(J\) has \(Y_j=0\), so it adds \(TJ^2/(2\pi^2j^2)\) to a low bin. At a threshold slope of 1 mV/K, a temperature ramp of 2 mK over the record gives \(J=2.0\) µV and adds about 2.0 µV\(^2\)/Hz to the first bin, far more than the 0.35 µV\(^2\)/Hz of leakage. Trap filling one hour after switch-on, estimated at 0.23 µV per record for an assumed 0.3 eV shift of the trap levels and the interface coupling (an overestimate, since the traps then filling lie about 2.7 nm deep), adds at most about 0.03 µV\(^2\)/Hz. Aliasing without a filter, in a 10 kHz band, would add about 1% of the target.

## Cost and failure modes

The transform costs of order \(KN\log(KN)\) operations and storage proportional to \(KN\). For \(\beta=2.5\), the 1% criterion means \(5562\times1024\approx5.7\) million points per record. Several crops from one ring each have the correct mean periodogram for that \(K\), but they are cut from one realization and should not be assumed to be strictly independent. If all \(K\) segments are used, their start-to-end changes must add up to zero, because the ring closes, so these changes are anticorrelated on average.

For \(\beta>1\), the variance of the lowest line is \(AT^{\beta-1}K^{\beta-1}\), which grows with \(K\). Much of it appears in a short crop as an offset. Subtracting the crop's mean before storage in low precision protects the small fluctuations and leaves every bin \(j\ge1\) unchanged.

The tabulated \(K\) apply to bin 1, an untapered periodogram and a power law that continues below \(1/(KT)\). The relative deficit scales as \(C_j/R_j(\infty)\), and bin 1 is not always the worst case: for \(\beta=2.5\) this ratio is \(2/3.92=0.51\) in bin 1 but \(6.32/9.47=0.67\) in bin 10, so \(K=5562\) leaves a deficit of about 1.3% there. A taper changes the response \(|D|^2\), and the ratio must then be recomputed. If the physical spectrum flattens at \(f_L\), the generator should use that spectrum, with \(\Delta f\) small enough to resolve the corner. The numerical output below gives the remaining values.

## Computed values

```
Samples per record N = 1024
Unlimited process, R in bins 1 and 10; K for 1% deficit in bin 1:
 beta=1.0: R1=1.1498, R10=1.0377, K=4
 beta=1.5: R1=1.4086, R10=1.1775, K=10
 beta=2.0: R1=2.0000, R10=2.0003, K=51
 beta=2.5: R1=3.9165, R10=9.4704, K=5562
Bin-1 ratio R for K = 1, 2, 4, 16:
 beta=1.0: 1.0000, 1.1079, 1.1394, 1.1492
 beta=1.5: 1.0000, 1.2613, 1.3566, 1.4021
 beta=2.0: 1.0000, 1.5000, 1.7500, 1.9375
 beta=2.5: 1.0000, 1.8536, 2.4566, 3.1863
beta=3, R1 growth from K=32 to 64: 1.3863
beta=2.5, fitted fall exponent, bins 10-40: 2.037
End-matched R1, K=16, beta=1.0: 1.5326
End-matched R1, K=16, beta=2.0: 0.9998
Monte Carlo R1, 8000 records, beta=1.0, K=1: 1.014 +/- 0.011
Monte Carlo R1, 8000 records, beta=1.0, K=4: 1.127 +/- 0.013
Monte Carlo R1, 8000 records, beta=2.0, K=4: 1.780 +/- 0.022
W = 1000 um, L = 1 um, oxide = 7 nm, temperature = 300 K
Trap density = 1.0e+17 /(cm3 eV), barrier = 3.1 eV, mass = 0.42 m0, tau0 = 1e-10 s
Cox = 0.493 uF/cm2, tunnelling length = 0.0855 nm
Record = 10 s, first bin = 0.1 Hz, Nyquist = 51.2 Hz
Noise density at 1 Hz = 0.2332 uV^2/Hz = 0.483 uV/sqrt(Hz)
Target density in first bin = 2.332 uV^2/Hz
Mean first-bin density and rms start-to-end change:
 K=1: 2.332 uV^2/Hz, 0.000 uV
 K=2: 2.584 uV^2/Hz, 1.956 uV
 K=4: 2.658 uV^2/Hz, 1.997 uV
 K=16: 2.680 uV^2/Hz, 2.008 uV
 unlimited: 2.682 uV^2/Hz, 2.009 uV
Neglected effects (rough estimates):
 mobility = 400 cm2/Vs, overdrive = 0.2 V, scattering coefficient = 1e+04 Vs/C
 correlated mobility: level times 1.43
 active traps per decade = 509, level scatter = 4.4 %
 trap filling 3600 s after a 0.3 eV level shift: 0.231 uV per record
 temperature drift equal to rms change, at 1 mV/K: 2.01 mK
 gm = 39.5 mS, thermal/flicker at Nyquist = 6.1e-05
 aliasing into bin 1 without filter, 10 kHz band: 1.01 %
 slowest-trap corner = 2.7e-09 Hz
 oxide field = 1 MV/cm, gate electrons tunnelling per record = 2.6e-13
```
